# Random jamming of disc-shaped precursors: coverage and its finite-dose correction

## A surface that is full while almost half bare

Discs of diameter 0.70 nm dropped at random on a flat surface, each fixed where it lands, stop being accepted at about 1.42 discs per square nanometre. They then cover 55% of the surface. The same discs in a hexagonal pattern would reach 2.36 per square nanometre and cover 91%. The random layer is therefore full at 60% of the density that geometry permits, with 45% of the surface bare.

The discs stand for precursor molecules in atomic layer deposition, where a surface is exposed to a reactive vapour in pulses. The model has four assumptions:

- Every molecule occupies a disc of the same fixed diameter $d$.
- Landing points are uniformly random on a flat, featureless, large surface.
- A molecule that would overlap an adsorbed one is rejected.
- An accepted molecule neither moves nor leaves.

Let $n$ be the number of adsorbed molecules per surface area, and let

$$A_d=\frac{\pi d^2}{4}$$

be the area of one disc. Since discs do not overlap, the covered fraction is

$$\theta=nA_d=\frac{\pi d^2}{4}\,n,\qquad\text{so}\qquad n=\frac{4\theta}{\pi d^2}. \tag{1}$$

The natural clock is the dose $\tau$, the number of landing attempts per disc area, rejected attempts included. An area $a$ thus receives on average $a\,d\tau/A_d$ attempts while the dose grows by $d\tau$. The geometry holds in any unit of length, atomic units included; the numbers below are in nanometres.

The large-dose limit of $\theta(\tau)$ is the jamming fraction $\theta_J$. The first correction to it tells how far a finite pulse falls short.

## Why bare area need not be available area

Two discs of diameter $d$ overlap when their centres are closer than $d$. Each adsorbed disc therefore forbids new centres inside a circle of radius $d$, whose area is

$$\pi d^2=4A_d .$$

For $d=0.70$ nm a disc covers 0.385 nm² but excludes 1.539 nm². The exclusion circles have total area $n\pi d^2=4\theta$ per unit surface area, so a random surface point lies in $4\theta$ of them on average. At jamming every point lies in at least one.

With $\theta_J=0.547$ the average is $4\times0.547=2.19$. In one simulated jammed layer, 50,000 random points lay in 2.187 circles on average, and none lay outside all of them. The bare area remains, but it is nowhere wide enough for another disc.

## The low-dose limit and its first correction

Let $\Phi$ be the fraction of the surface where a new centre is allowed. An attempt succeeds with probability $\Phi$, and each success adds one disc area, so

$$\frac{d\theta}{d\tau}=\Phi. \tag{2}$$

At low coverage the exclusion circles rarely overlap. Their overlap involves pairs of discs and is of order $\theta^2$, so

$$\Phi=1-4\theta+O(\theta^2).$$

Insert the trial form $\theta=\tau+b\tau^2+O(\tau^3)$ into (2). The left side is $1+2b\tau$ and the right side is $1-4\tau$, both up to order $\tau^2$. Hence $b=-2$ and

$$\theta=\tau-2\tau^2+O(\tau^3). \tag{3}$$

The first term says that every molecule sticks. The second is the first loss to exclusion, and it must be small, which requires $2\tau\ll1$.

The linear form of $\Phi$ also gives a bound at any dose. The area of a union of circles cannot exceed the sum of their areas, so $\Phi\ge1-4\theta$. Multiplying $d\theta/d\tau+4\theta\ge1$ by $e^{4\tau}$ gives

$$\frac{d}{d\tau}\left(\theta e^{4\tau}\right)\ge e^{4\tau}.$$

Integration from zero dose, where $\theta=0$, yields

$$\theta(\tau)\ge\frac{1-e^{-4\tau}}{4}.$$

The bound tends to $1/4$. Real filling goes further because exclusion circles overlap, and shared excluded area is counted once.

## What geometry alone allows at jamming

Join the disc centres into Delaunay triangles, chosen so that no centre lies inside the circumcircle of any triangle. Consider a layer repeated periodically. The angles of a triangle add to $\pi$ and the angles around a centre add to $2\pi$. For $T$ triangles and $N$ centres this gives $T\pi=2\pi N$, or $T=2N$: two triangles per disc.

Two properties restrict each triangle in a jammed layer:

1. Every side is at least $d$, because discs do not overlap.
2. Its circumradius $R$ is at most $d$. The circumcentre is at distance $R$ from its nearest disc centres, so for $R>d$ another disc would fit there.

If $A$ is the angle opposite a side, that side equals $2R\sin A$. Therefore

$$\sin A\ge\frac{d}{2R}\ge\frac12,$$

and every angle is at least 30°. The two smaller angles take at least 60° together, so the largest is at most 120°. It is also at least 60°, since the three add to 180°. The sine of the largest angle is thus at least $\sqrt3/2$. With $p$ and $q$ the sides enclosing it,

$$\text{triangle area}=\tfrac12pq\sin A\ge\frac{\sqrt3}{4}d^2. \tag{4}$$

For the largest possible area, write it as $2R^2\sin A\sin B\sin C$. At fixed $A$,

$$\sin B\sin C=\tfrac12\left[\cos(B-C)+\cos A\right],$$

which is greatest for $B=C$. Any unequal pair of angles can be improved in this way, so the maximum is the equilateral triangle:

$$\text{triangle area}\le2R^2\left(\frac{\sqrt3}{2}\right)^3\le\frac{3\sqrt3}{4}d^2. \tag{5}$$

The area per disc, $1/n$, is twice the mean triangle area. Equations (4) and (5) give

$$\frac{2}{3\sqrt3\,d^2}\le n\le\frac{2}{\sqrt3\,d^2},
\qquad
\frac{\pi}{6\sqrt3}\le\theta\le\frac{\pi}{2\sqrt3}. \tag{6}$$

Hexagonal packing consists of equilateral triangles of side $d$ and attains the upper limit. The lower limit is approached by an equilateral lattice of spacing just below $\sqrt3\,d$, whose holes are barely too small for another disc.

For $d=0.70$ nm the limits are 0.786 and 2.357 nm⁻², or covered fractions of 0.302 and 0.907. They differ by a factor of three. Being full therefore does not fix the density: the rule by which the layer forms selects a value within this range.

## The random jamming value

No closed formula for $\theta_J$ is derived here. The value 0.547 is numerical, and it was checked by simulating the landing rule in a periodic square box of side $40d$.

Waiting for the last small holes to be hit would be slow. The simulation therefore divides the surface into small squares and discards those lying wholly inside one exclusion circle. It draws attempts uniformly from the remaining squares and subdivides them until none remain. Only hopeless attempts are skipped, so the probabilities of successive accepted positions are unchanged, and the absence of open squares shows that the layer is jammed.

Twelve runs, with 1113 discs each on average, gave

$$\theta_J=0.5463\pm0.0013,$$

where the uncertainty is one standard error of the mean. The value 0.547 lies about half a standard error away. With it, equation (1) gives

$$n_J=\frac{4\times0.547}{\pi(0.70\ \mathrm{nm})^2}
=\frac{2.188}{1.539\ \mathrm{nm^2}}=1.42\ \mathrm{nm^{-2}}.$$

For hexagonal packing,

$$n_{\rm hex}=\frac{2}{\sqrt3\,(0.70\ \mathrm{nm})^2}=2.36\ \mathrm{nm^{-2}}.$$

The ratio $0.547/0.907=0.603$ does not depend on the diameter. The densities do. For a diameter error $\delta$, expansion of $(d+\delta)^{-2}$ gives

$$\frac{n(d+\delta)}{n(d)}=1-\frac{2\delta}{d}+\frac{3\delta^2}{d^2}+O\!\left(\frac{\delta^3}{d^3}\right).$$

An uncertainty of 0.05 nm makes the linear term 14% and the quadratic term 1.5%. Direct evaluation gives 1.65 nm⁻² at 0.65 nm and 1.24 nm⁻² at 0.75 nm. The estimate deserves two figures: 1.4 nm⁻².

## The first correction at large dose

Late in the filling, the allowed positions for new centres form small holes bounded by arcs of exclusion circles. In the limit of large dose they become so few that nearly all are isolated, meaning farther than $d$ from any other hole. Each hole is so small that one accepted centre closes it, and closing it leaves the others untouched. The missing coverage is therefore one disc area for every open hole.

A typical small hole is bounded by three arcs, which look straight on its scale. Its shape is fixed by the directions of the arcs and its size by one length $h$. Its area is $sh^2$, where $s$ depends on the shape. A hole receives on average $sh^2\tau/A_d$ attempts in a dose $\tau$, so it survives with probability

$$\exp\left(-\frac{sh^2\tau}{A_d}\right).$$

Let $f(h)\,dh$ be the number of holes per surface area with size between $h$ and $h+dh$, taken at a fixed earlier dose at which the holes are already isolated. Measuring $\tau$ from that dose changes only higher corrections. For one shape,

$$\theta_J-\theta(\tau)\simeq A_d\int_0^\infty f(h)\exp\left(-\frac{sh^2\tau}{A_d}\right)dh. \tag{7}$$

The behaviour of $f$ near $h=0$ decides the result. Moving one of the three bounding discs towards the hole shrinks $h$ in proportion to the displacement. Disc positions are continuously distributed, and nothing in the landing rule singles out the position where $h$ vanishes. It is therefore assumed that $f(0)$ is finite and nonzero. This is a scaling argument, not a proof.

At large $\tau$ the exponential confines the integral to small $h$, and $f(h)$ may be replaced by $f(0)$. The Gaussian integral

$$\int_0^\infty e^{-\beta h^2}dh=\frac12\sqrt{\frac{\pi}{\beta}},\qquad \beta=\frac{s\tau}{A_d},$$

then gives

$$\theta(\tau)\simeq\theta_J-\frac{C}{\sqrt\tau},\qquad
C=\frac{A_d f(0)}{2}\sqrt{\frac{\pi A_d}{s}}. \tag{8}$$

For a mixture of shapes, $C$ is the sum of such contributions. The slow power law has a plain origin: the smaller a hole, the longer it waits, and arbitrarily small holes are not rare enough to be ignored.

The next term follows from $f(h)=f(0)+f'(0)h$, since

$$\int_0^\infty h\,e^{-\beta h^2}dh=\frac{1}{2\beta}\propto\frac1\tau.$$

Curvature of the arcs and holes with four sides contribute at the same order. The expansion thus continues with a term proportional to $1/\tau$.

Equation (8) presumes a surface large enough to contain many open holes. In a single finite layer the last hole has a definite size, and its chance of remaining open falls exponentially with dose. An average over many independent layers includes last holes of all sizes and keeps the power law.

### Reading the simulated approach

At $\tau=37.0$ the simulated coverage was 0.5065, and at four times that dose 0.5252. The deficits are

$$0.5463-0.5065=0.0398,\qquad 0.5463-0.5252=0.0211.$$

Equation (8) predicts a ratio of $\sqrt4=2$; the unrounded data give 1.88. The test accepted a departure of up to 0.35 from 2. An exponent of 1 instead of 1/2 would have given a ratio of 4.

Is the shortfall of 0.12 meaningful? The first deficit corresponds to $1113\times0.0398/0.5463\approx81$ missing discs per run, or about 970 in twelve runs. Roughly half of these are still missing at the later dose. If the places fill independently, the number still missing fluctuates by about $\sqrt{970/4}\approx16$ around 516, or 3%. This puts an uncertainty of about 0.06 on the ratio. The shortfall is two such uncertainties. It may show the $1/\tau$ term, but these data do not establish that. At these doses many holes still have more than three sides, and some lie within $d$ of another hole, so (8) is only approximate here.

The two deficits give amplitudes

$$C\approx0.0398\sqrt{37.0}=0.24,\qquad C\approx0.0211\sqrt{148}=0.26.$$

With $C\approx0.25$, coming within 1% of $\theta_J$ requires

$$\tau\approx\left(\frac{0.25}{0.01\times0.546}\right)^2\approx2\times10^3.$$

This is an extrapolation of (8) beyond the simulated doses.

## The dose in a vapour pulse

Take a zirconium amide, Zr(N(CH₃)₂)₄, of molar mass 267.5 g/mol. The process values are rough: 500 K, a partial pressure of 0.1 Torr assumed constant at the surface, a pulse of 0.1 s, and a probability of 0.01 that a molecule hitting the bare surface reacts.

The number density of an ideal gas is $P/(k_BT)$. For molecules of mass $m$, the velocity component $v$ towards the surface has a Gaussian distribution of variance $k_BT/m$. The flux is the number density times the mean of $v$ over inward motion:

$$J=\frac{P}{k_BT}\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/(2k_BT)}dv.$$

The integral equals $k_BT/m$, so

$$J=\frac{P}{\sqrt{2\pi mk_BT}}=9.60\times10^4\ \mathrm{nm^{-2}\,s^{-1}}.$$

An attempt in the sense of the model is a hit that would react on bare surface. The dose is therefore

$$\tau=0.01\times(9.60\times10^4\ \mathrm{nm^{-2}\,s^{-1}})\times(0.1\ \mathrm s)\times(0.3848\ \mathrm{nm^2})=37.0.$$

This is the dose examined above. The pulse leaves 1.32 molecules per nm², 7.3% below the simulated jamming density. By the extrapolation above, reaching within 1% would take some 50 to 70 times the dose, or roughly 5 to 7 s at the same pressure and reaction probability. A nearly flat uptake curve is thus no proof that the layer is jammed.

## A finite supply of reactive sites

Suppose that molecules bind only at fixed, randomly placed sites, $n_s$ per surface area, and that each site is eventually visited. A blocked site stays blocked because no disc leaves, and an occupied site accepts no second disc. Only the first visit to each site matters. These first visits occur at independent, uniformly random positions, exactly like $n_s$ attempts per area in the continuous model. The final coverage is therefore $\theta(\tau_s)$ with

$$\tau_s=n_sA_d.$$

Both limits now describe site density. For few sites, dividing (3) by $A_d$ gives

$$n\simeq n_s-2A_dn_s^2,$$

while for many sites (8) gives

$$n\simeq n_J-\frac{C}{A_d\sqrt{n_sA_d}}.$$

At 0.1 sites per nm² the first formula gives 0.092 molecules per nm²: a loss of 8% to crowding, slightly overestimated because higher terms are dropped. At a rough value of 5 sites per nm², $\tau_s=5.0\times0.3848=1.92$. The low-density formula is then useless, even giving a negative number, and the other is outside its assured range.

Simulation of the continuous process stopped at this dose gave $\theta=0.383$. Explicit fixed sites, visited repeatedly, gave 0.387. The two differ by 1.1%. The test tolerated 2.5%, but the sampling noise on this difference for twelve runs each is only about 0.45%, so the gap is a fairly large fluctuation and the third digit of either value is not reliable. The density is about 1.0 nm⁻², 30% below jamming. Five sites per nm² are more than three times the jammed density, yet too few to offer a site in every usable gap. Ordered sites would give a different number.

## When molecules move or leave

For an event with attempt frequency $\nu$ and barrier $E$, the expected number of events in time $t$ is $\nu t\,e^{-E/(k_BT)}$. Setting this to one gives

$$E=k_BT\ln(\nu t).$$

With $\nu=10^{13}$ s⁻¹ as a rough value, $t=0.1$ s and $T=500$ K, this is 1.19 eV. A barrier near this value still permits about one event per molecule during the pulse. Reducing the expected number to 0.01 requires an additional $k_BT\ln100\approx0.20$ eV. The attempt frequency can be much higher for desorption of a large molecule, which gains freedom to move and rotate as it leaves. Each factor of ten in $\nu$ raises the required barrier by $k_BT\ln10\approx0.10$ eV. If the expected number is at most 0.01 for both desorption and sideways motion, nearly all molecules stay in place during the pulse. Desorption can continue in the purge that follows, so its barrier must be judged over pulse and purge together. Sideways motion in the purge does not change the number adsorbed, since no new molecules arrive.

Sideways motion can merge narrow gaps into usable ones. For discs of unchanged size, the resulting density cannot exceed the hexagonal 2.36 nm⁻², which is 66% above random jamming. That is a ceiling, not a prediction for a mobile layer.

## Comparison with zirconium oxide growth

If each adsorbed molecule leaves one Zr atom in a ZrO₂ film, the thickness per cycle is $n$ divided by the number of Zr atoms per film volume. A rough film density of 5.7 g/cm³ corresponds to 27.9 Zr atoms per nm³. Random jamming then gives

$$\frac{1.421\ \mathrm{nm^{-2}}}{27.86\ \mathrm{nm^{-3}}}=0.051\ \mathrm{nm}$$

per cycle. Hexagonal packing gives 0.085 nm and the site-limited layer 0.036 nm.

Growth from zirconium amides is typically of the rough order of 0.1 nm per cycle, about twice the jamming estimate and some 18% above even the hexagonal value. A thickness of 0.1 nm needs 2.8 Zr atoms per nm², which for discs of 0.70 nm would mean a covered fraction of 1.07, so no single layer of such discs can supply it. The footprint of 0.70 nm is an effective parameter, not a measured molecular size. The assumption that this footprint stays fixed is open to doubt, because amide ligands are lost when the molecule reacts with surface hydroxyl groups. At fixed $\theta_J$, a thickness of 0.1 nm would require

$$d=0.70\ \mathrm{nm}\times\sqrt{\frac{0.051}{0.1}}\approx0.50\ \mathrm{nm}.$$

That ligand loss accounts for the difference is a plausible conjecture, which this model cannot test. The figure of 1.4 molecules per nm² applies when the footprint is fixed at 0.70 nm, sites are plentiful, the dose is large and adsorbed molecules stay in place. The main computed values are in the numerical output below.

## Calculated quantities

```
disc diameter: 0.70 nm
disc area: 0.3848 nm^2
exclusion area per disc: 1.539 nm^2
jamming fraction used: 0.547
simulated jamming fraction: 0.5463
its standard error: 0.0013
independent simulation runs: 12
box side in disc diameters: 40
mean discs per jammed run: 1113
mean exclusion circles over a point, last run: 2.187
random jammed density: 1.421 nm^-2
simulated jammed density: 1.420 nm^-2
surface area per molecule, jammed: 0.704 nm^2
hexagonal covered fraction: 0.9069
hexagonal density: 2.357 nm^-2
random / hexagonal density: 0.603
lower bound on jammed fraction: 0.3023
lower bound on jammed density: 0.786 nm^-2
diameter uncertainty: 0.05 nm
jammed density at 0.65 nm: 1.648 nm^-2
jammed density at 0.75 nm: 1.238 nm^-2
temperature: 500 K
precursor partial pressure: 0.1 Torr
pulse length: 0.1 s
bare-surface reaction probability: 0.01
precursor molar mass: 267.5 g/mol
impingement flux: 9.604e+04 nm^-2 s^-1
pulse dose: 37.0 attempts per disc area
covered fraction after pulse: 0.5065
density after pulse: 1.316 nm^-2
pulse change from jamming: -7.3 %
covered fraction after fourfold dose: 0.5252
deficit ratio for fourfold dose: 1.88
reactive site density: 5.0 nm^-2
equivalent site dose: 1.924 attempts per disc area
site-limited fraction, stopped process: 0.3828
site-limited fraction, explicit sites: 0.3871
site-limited density: 0.995 nm^-2
site change from jamming: -29.9 %
attempt frequency: 1e+13 s^-1
barrier for one event per pulse: 1.19 eV
ZrO2 film density: 5.7 g/cm^3
Zr atoms per film volume: 27.86 nm^-3
oxide per cycle, random jammed: 0.0510 nm
oxide per cycle, hexagonal: 0.0846 nm
oxide per cycle, site-limited: 0.0357 nm
```
